# Clausen function evaluation of lattice entropies

## Statement

**Conventions.** Logarithms are natural. Entropies are in units of $k_B$ per lattice site unless another unit is written. The zone average of a function of period $2\pi$ in $x$ and $y$ is
$$\langle f\rangle=\frac{1}{4\pi^2}\int_{-\pi}^{\pi}\!\int_{-\pi}^{\pi} f(x,y)\,dx\,dy .$$
The Clausen function is, for $0\le t\le\pi$,
$$\mathrm{Cl}_2(t)=-\int_0^t\ln\left|2\sin\frac u2\right|du=\sum_{n\ge1}\frac{\sin nt}{n^2},\qquad G=\mathrm{Cl}_2(\pi/2).$$

**Results.** In the limit of large lattices:

1. Spanning trees of the square lattice have the entropy
$$s_{\rm tree}=\langle\ln(4-2\cos x-2\cos y)\rangle=\frac{4G}{\pi},$$
numerically 1.1662.

2. Close-packed dimers on the square lattice have the entropy
$$s_{\rm dimer}=\tfrac14\langle\ln(4-2\cos x-2\cos y)\rangle=\frac{G}{\pi},$$
numerically 0.29156.

3. The ground states of the triangular Ising antiferromagnet with nearest-neighbour coupling have the entropy
$$s_\triangle=\langle\ln|1+e^{ix}+e^{iy}|\rangle=\frac{\mathrm{Cl}_2(\pi/3)}{\pi},$$
numerically 0.32307.

**Premises.** The trees are counted on an $L\times L$ torus and the dimers on an open $2n\times2n$ square of sites. The Ising energy is $E=J\sum\sigma\sigma'$ over nearest-neighbour pairs, with $J>0$ and $\sigma=\pm1$. The Ising plane has $L\times L$ sites with $L$ a multiple of 6, and its spins are periodic up to a sign: $\sigma(\mathbf r+L\mathbf a_i)=\eta_i\sigma(\mathbf r)$, $\eta_i=\pm1$. All four choices of $(\eta_1,\eta_2)$ are counted.

## Proof

### 1. Two properties of the Clausen function

For $0<r<1$ the real part of $-\ln(1-re^{iu})=\sum r^ne^{inu}/n$, integrated over $(0,t)$, gives
$$-\int_0^t\ln|1-re^{iu}|\,du=\sum_{n\ge1}\frac{r^n\sin nt}{n^2}.$$
Let $r\to1$. The right side converges uniformly in $r$. On the left, $|1-re^{iu}|^2=(1-r)^2+4r\sin^2(u/2)$ lies between $2\sin^2(u/2)$ and 4 for $r\ge\frac12$, so the logarithm has an integrable bound and dominated convergence applies. Since $|1-e^{iu}|=|2\sin(u/2)|$, the integral and the series for $\mathrm{Cl}_2$ agree. The series gives $\mathrm{Cl}_2(\pi)=0$.

For $0\le t\le\pi/2$, the substitution $\varphi=(\pi-u)/2$ then yields
$$\int_0^t\ln(2\cos\varphi)\,d\varphi=\frac12\int_{\pi-2t}^{\pi}\ln\left(2\sin\frac u2\right)du=\frac12\mathrm{Cl}_2(\pi-2t).\tag{A}$$

### 2. From lattice sums to zone averages

Let $F\ge0$ be continuous and periodic, with finitely many zeros $\mathbf k_0$ and $F\ge c|\mathbf k-\mathbf k_0|^p$ near each, where $c,p>0$. Take square grids of spacing $h\to0$ that fill the zone. Omit grid points that coincide with a zero, and let all others keep a distance of at least $c'h$ from the zeros, with $c'>0$ fixed. Then the grid mean of $\ln F$ tends to $\langle\ln F\rangle$.

*Proof.* Outside discs of radius $\delta$ about the zeros, $\ln F$ is continuous and its Riemann sums converge. Inside a disc, $|\ln F|\le C(1+|\ln|\mathbf k-\mathbf k_0||)$. A ring $\rho\le|\mathbf k-\mathbf k_0|\le2\rho$ that contains used points has $\rho\ge c'h/2$, hence at most a constant times $\rho^2/h^2$ points. Its share of the mean is at most a constant times $\rho^2(1+|\ln\rho|)$. Summed over $\rho=\delta/2,\delta/4,\dots$, this is of order $\delta^2(1+|\ln\delta|)$, uniformly in $h$. The integral over the disc has a bound of the same order. Now let $\delta\to0$. ∎

### 3. Counting trees and dimers

**Trees.** The Laplacian of the $L\times L$ torus, $L\ge3$, has the eigenvalues $F(x,y)=4-2\cos x-2\cos y$ with $x,y\in(2\pi/L)\mathbb Z$. Kirchhoff's matrix-tree theorem for a connected graph gives the number of spanning trees as $L^{-2}$ times the product of the nonzero eigenvalues. Here $F=4\sin^2(x/2)+4\sin^2(y/2)\ge(4/\pi^2)(x^2+y^2)$ in the zone, so section 2 applies with the point $x=y=0$ omitted. Because $L^{-2}\ln L^2\to0$, the entropy per site is $\langle\ln F\rangle$.

**Dimers.** The Kasteleyn–Temperley–Fisher theorem for an open $2n\times2n$ square of sites gives the number of dimer coverings
$$\prod_{j=1}^{n}\prod_{k=1}^{n}\left(4\cos^2\frac{\pi j}{2n+1}+4\cos^2\frac{\pi k}{2n+1}\right).$$
With $x=\pi-2\pi j/(2n+1)$ and $y=\pi-2\pi k/(2n+1)$ each factor is $F(x,y)$, because $4\cos^2\theta=2+2\cos2\theta$. The points $(\pm x,\pm y)$ form a grid of spacing $2\pi/(2n+1)$ that lacks the lines $x=\pi$ and $y=\pi$. On these lines $4\le F\le8$, and their share of the grid is of order $1/n$, so they do not alter the limit. The other points keep a distance of at least half a spacing from the zero. There are $n^2$ factors for $4n^2$ sites, hence $s_{\rm dimer}=\frac14\langle\ln F\rangle$.

### 4. Counting Ising ground states

**Ground states are dimer coverings.** Each bond belongs to two triangles, so
$$E=\frac J2\sum_{\rm triangles}(\sigma_1\sigma_2+\sigma_2\sigma_3+\sigma_3\sigma_1).$$
The bracket is 3 for three equal spins and $-1$ otherwise. A state in which no triangle has three equal spins therefore has the lowest energy. In such a state each triangle has one bond with equal spins. Draw a dimer across each such bond, joining the centres of its two triangles. The result is a dimer covering of the honeycomb lattice of triangle centres.

Conversely, a covering prescribes for each bond whether its spins are equal. Around each triangle there are two sign changes, an even number, so the prescription fixes $\sigma$ on the plane up to a global sign. The bond products are periodic, so $\sigma$ is periodic up to a sign in each direction. Coverings thus exist in ratio one to two with ground states. If $N$ is the number of coverings, the number of ground states is $\Omega=2N$. The covering with all dimers parallel shows $N\ge1$.

**Determinants.** Label the upward triangle with corners $\mathbf r,\mathbf r+\mathbf a_1,\mathbf r+\mathbf a_2$ by $\mathbf r$, and the downward triangle with corners $\mathbf r+\mathbf a_1,\mathbf r+\mathbf a_2,\mathbf r+\mathbf a_1+\mathbf a_2$ also by $\mathbf r$. The upward triangle $\mathbf r$ shares its bonds with the downward triangles $\mathbf r$, $\mathbf r-\mathbf a_1$ and $\mathbf r-\mathbf a_2$. For $a,b\in\{0,1\}$ set
$$K_{ab}=1+T_1+T_2,\qquad T_1^L=(-1)^a,\quad T_2^L=(-1)^b,$$
where $T_i$ shifts by $-\mathbf a_i$ and a factor $-1$ is attached to steps across a seam where needed. Let $Z_{ab}=\det K_{ab}$. Each covering is a permutation and contributes $\pm1$ to $Z_{ab}$, so $|Z_{ab}|\le N$.

**The signs.** The cycles of such a permutation, apart from fixed points, step by $-\mathbf a_1$ or $-\mathbf a_2$ alone and so wind around the torus. They are disjoint simple closed curves, hence all have the same winding numbers $(p,q)$, which are coprime. A cycle has $L(p+q)$ steps. This is even because $L$ is even, so each cycle has permutation sign $-1$. For $d$ cycles the total winding is $(h_1,h_2)=d(p,q)$, and $d$ is even precisely when $h_1$ and $h_2$ are both even. The contribution to $Z_{ab}$ is therefore
$$(-1)^{d}(-1)^{ah_1+bh_2}.$$
Sorting the coverings by the parities of $h_1,h_2$ gives the following contributions to $(Z_{00},Z_{10},Z_{01},Z_{11})$:

- both even: $(+,+,+,+)$
- $h_1$ odd, $h_2$ even: $(-,+,-,+)$
- $h_1$ even, $h_2$ odd: $(-,-,+,+)$
- both odd: $(-,+,+,-)$

In each class $-Z_{00}+Z_{10}+Z_{01}+Z_{11}$ receives $+2$ per covering. Hence
$$N=\tfrac12(-Z_{00}+Z_{10}+Z_{01}+Z_{11}),\qquad \max|Z_{ab}|\le N\le2\max|Z_{ab}|.\tag{B}$$
The sign argument needs $L$ even and can be checked at $L=2$. There the determinants are $-3,5,5,5$, so $N=9$. Direct counting agrees: each upward triangle misses one of the four downward triangles, and the coverings are the 9 derangements of four objects.

**The limit.** Plane waves diagonalise $K_{ab}$:
$$Z_{ab}=\prod_{x,y}(1+e^{ix}+e^{iy}),\qquad x\in\frac{2\pi}{L}\left(\mathbb Z+\frac a2\right),\quad y\in\frac{2\pi}{L}\left(\mathbb Z+\frac b2\right),$$
with $L$ values of each in the zone. The factor vanishes at $(x,y)=\pm(2\pi/3,-2\pi/3)$. Its derivatives $ie^{ix}$ and $ie^{iy}$ there have a non-real ratio, so its modulus grows at least linearly with distance from the zero. As 3 divides $L$, both zeros lie on the unshifted grid. Thus $Z_{00}=0$, and each of the other three grids keeps a distance of at least $\pi/L$ from the zeros. By section 2, $L^{-2}\ln|Z_{ab}|\to\langle\ln|1+e^{ix}+e^{iy}|\rangle$ for these three. By (B), and since $L^{-2}\ln2\to0$, the same limit holds for $L^{-2}\ln\Omega$.

### 5. Evaluation of the triangular average

Jensen's formula, for complex $\alpha,\beta$ not both zero, reads
$$\frac1{2\pi}\int_{-\pi}^{\pi}\ln|\alpha+\beta e^{iy}|\,dy=\ln\max(|\alpha|,|\beta|).$$
Take $\alpha=1+e^{ix}$, $\beta=1$. For $|x|\le\pi$, $|\alpha|=2\cos(x/2)$, which exceeds 1 when $|x|<2\pi/3$. The logarithmic singularities are integrable, so the integrals may be done in succession:
$$s_\triangle=\frac1{\pi}\int_0^{2\pi/3}\ln\left(2\cos\frac x2\right)dx=\frac2\pi\int_0^{\pi/3}\ln(2\cos\varphi)\,d\varphi=\frac{\mathrm{Cl}_2(\pi/3)}{\pi},$$
the last step by (A) with $t=\pi/3$.

### 6. Evaluation of the square average

For $0\le x\le2\pi$ put $\eta=\operatorname{arsinh}(\sin(x/2))\ge0$ and $\lambda=e^{2\eta}\ge1$. Then $\lambda+\lambda^{-1}=2+4\sinh^2\eta=4-2\cos x$, so
$$4-2\cos x-2\cos y=\lambda^{-1}|\lambda-e^{iy}|^2 .$$
By Jensen's formula the average of the logarithm over $y$ is $-\ln\lambda+2\ln\lambda=2\eta$. With $v=x/2$ and the symmetry $v\to\pi-v$,
$$s_{\rm tree}=\frac1{2\pi}\int_0^{2\pi}2\operatorname{arsinh}\left(\sin\frac x2\right)dx=\frac4\pi I(1),\qquad I(k)=\int_0^{\pi/2}\operatorname{arsinh}(k\sin v)\,dv .$$
Differentiate for $k>0$ and substitute $w=\cos v$:
$$I'(k)=\int_0^1\frac{dw}{\sqrt{1+k^2-k^2w^2}}=\frac1k\arcsin\frac{k}{\sqrt{1+k^2}}=\frac{\arctan k}{k}.$$
Since $I(0)=0$, integration by parts, with boundary terms that vanish at 0 and 1, and then $k=\tan\varphi$ give
$$I(1)=\int_0^1\frac{\arctan k}{k}\,dk=-\int_0^1\frac{\ln k}{1+k^2}\,dk=-\int_0^{\pi/4}\ln\tan\varphi\,d\varphi .$$
Write $\ln\tan\varphi=\ln(2\sin\varphi)-\ln(2\cos\varphi)$. The first part contributes $\frac12\mathrm{Cl}_2(\pi/2)$ by definition, with $u=2\varphi$. The second contributes $\frac12\mathrm{Cl}_2(\pi/2)$ by (A) with $t=\pi/4$. Thus $I(1)=G$, $s_{\rm tree}=4G/\pi$ and $s_{\rm dimer}=s_{\rm tree}/4=G/\pi$. ∎

## Numerical illustration: triangular Ising planes

Consider a model of Ca₃Co₂O₆ defined by these premises: the magnetic degrees of freedom are Ising variables on decoupled triangular planes, with equal antiferromagnetic nearest-neighbour coupling $J>0$ and no field. The values below belong to this model, not to the compound.

At fixed $L$ the canonical entropy of a plane tends to $k_B\ln\Omega$ as $T\to0$ and to $k_B\ln(4\cdot2^{L^2})$ as $T\to\infty$, the factor 4 counting the choices of $(\eta_1,\eta_2)$. Dividing by $L^2$ and then letting $L\to\infty$ gives, per mole of spins,
$$S_0=\frac{R}{\pi}\mathrm{Cl}_2(\pi/3),\qquad S_\infty=R\ln2 .$$

With $\mathrm{Cl}_2(\pi/3)$ = 1.01494, the residual entropy is $S_0$ = 2.686 J/(mol K), while $S_\infty$ = 5.763 J/(mol K). The fraction $S_0/S_\infty$ = 46.6 % remains in the ground states. The integral of the molar magnetic heat capacity over $dT/T$, from zero to infinite temperature, is the difference $S_\infty-S_0$ = 3.077 J/(mol K).

For a model sample with 0.02 mol of spins, the residual entropy is 0.0537 J/K.